**Quantum defects and Coulomb phase shifts for a short-range core**

The program tests the Rydberg–Ritz formula, E = −1/[2(n−μ)²] with μ = a + b/ν² + c/ν⁴ + … and ν = n−μ, and Seaton's relation tan πμ = (1−e^(−2π/k)) tan δ. Here μ is the quantum defect, k the electron momentum above threshold, and δ the phase shift relative to the regular Coulomb wave. The model core has nuclear charge 3 and two screening charges on a sphere of radius 1 bohr. Levels and phase shifts are obtained by direct radial integration, while μ(E) is computed from Coulomb functions that are smooth through threshold. The program asserts that the two roads agree for s, p and d waves, that node counts match n, and that the level and continuum data extrapolate to the same threshold value. It also asserts the Wronskian, the zero-energy limits, the decaying and outgoing combinations, the integral formula for tan πμ, and its weak-core limit. The output gives a common threshold value of 0.4372580 for the s series, and shows μ and δ/π separating at k = 2 bohr⁻¹, where the exponential factor matters.

## Check in Python

```python
"""
Result under test (hartree atomic units).  An electron moves in
V(r) = -1/r + V_s(r), with V_s = 0 beyond the core radius.
  Bound levels:  E = -1/(2 nu^2), nu = n - mu(E), mu smooth in E, so that
                 mu_n = a + b/nu^2 + c/nu^4 + ...      (Rydberg-Ritz)
  Continuum:     tan(pi mu(E)) = (1 - exp(-2 pi/k)) tan(delta), E = k^2/2,
                 so that pi mu = delta at threshold    (Seaton)
delta is the phase shift relative to the regular Coulomb wave.
f, g: real Coulomb solutions, smooth in E; A = prod_{p=1..l} (1 + 2 p^2 E).
Model core: charge Z at the centre, Z-1 screening charges on a sphere.
Levels and phase shifts come from direct radial integration; mu(E) comes
from f, g and the closed-form solution inside the core.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import jv, yv

mp.mp.dps = 40
Z_CORE, R_CORE, R_FAR = 3.0, 1.0, 2.0
SHIFT = mp.mpf(10) ** -18          # small offset of l used to form the limit g
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LETTER = "spd"


def coulomb_series(lam, E, r):
    """Value and slope of the solution starting as (2r)^(lam+1)/Gamma(2lam+2)."""
    lam, E, r = mp.mpf(lam), mp.mpf(E), mp.mpf(r)
    term = (2 * r) ** (lam + 1) * mp.rgamma(2 * lam + 2)
    before = mp.mpf(0)
    value, slope = term, term * (lam + 1)
    for j in range(1, 90 + int(6 * r)):
        new = -(2 * r * term + 2 * E * r * r * before) / (j * (2 * lam + 1 + j))
        before, term = term, new
        value += term
        slope += term * (lam + 1 + j)
    return value, slope / r


def amplitude(l, E):
    out = mp.mpf(1)
    for p in range(1, l + 1):
        out *= 1 + 2 * p * p * mp.mpf(E)
    return out


def second_solution(l, E, r):
    """Value and slope of g, the limit of a combination of +lam and -lam-1."""
    log_part = mp.mpf(0)
    if E != 0:
        nu = 1 / mp.sqrt(mp.mpc(-2 * mp.mpf(E)))
        log_part = mp.re(mp.digamma(nu + l + 1) + mp.digamma(nu - l)
                         - 2 * mp.log(nu))
    lam = l + SHIFT
    plus = coulomb_series(lam, E, r)
    minus = coulomb_series(-lam - 1, E, r)
    weight = amplitude(l, E) * (1 + SHIFT * log_part) * mp.cospi(2 * SHIFT)
    return tuple((weight * p + m) / mp.sinpi(2 * SHIFT)
                 for p, m in zip(plus, minus))


def wronskian(a, b):
    return a[0] * b[1] - a[1] * b[0]


def core_solution(l, E, r, Z):
    """Regular solution inside the core: a Coulomb function in scaled units."""
    inner_energy = (mp.mpf(E) - (Z - 1) / R_CORE) / Z ** 2
    value, slope = coulomb_series(l, inner_energy, Z * r)
    return value, Z * slope


def matching(l, E, Z=Z_CORE):
    """K = tan(pi mu), and the factor scaling P to A f - K g outside."""
    P = core_solution(l, E, R_CORE, Z)
    f = coulomb_series(l, E, R_CORE)
    g = second_solution(l, E, R_CORE)
    A = amplitude(l, E)
    K = A * wronskian(P, f) / wronskian(P, g)
    return K, A * (2 / mp.pi) / wronskian(P, g)


def defect(l, E, Z=Z_CORE):
    return float(mp.atan(matching(l, E, Z)[0]) / mp.pi) % 1.0


def integrate(l, E, charge, offset, r_start, r_end, start):
    def rhs(r, y):
        return [y[1], (l * (l + 1) / r**2 - 2 * charge / r
                       + 2 * (offset - E)) * y[0]]
    sol = solve_ivp(rhs, (r_start, r_end), start, method="DOP853",
                    rtol=1e-12, atol=1e-12)
    assert sol.success
    return sol.y


def integrate_from_origin(l, E, with_core):
    charge = Z_CORE if with_core else 1.0
    offset = (Z_CORE - 1) / R_CORE if with_core else 0.0
    r = 1e-4
    a1 = -charge / (l + 1)
    a2 = (-2 * charge * a1 + 2 * (offset - E)) / (2 * (2 * l + 3))
    start = [1 + a1 * r + a2 * r * r,
             ((l + 1) + (l + 2) * a1 * r + (l + 3) * a2 * r * r) / r]
    return integrate(l, E, charge, offset, r, R_CORE, start)


def bound_pieces(l, nu):
    E = -0.5 / nu**2
    r_max = 2 * nu**2 + 30 * nu
    decay = np.sqrt(1 / nu**2 - 2 / r_max + l * (l + 1) / r_max**2)
    outside = integrate(l, E, 1.0, 0.0, r_max, R_CORE, [1.0, -decay])
    return integrate_from_origin(l, E, True), outside


def mismatch(nu, l):
    inside, outside = bound_pieces(l, nu)
    a, b = inside[:, -1], outside[:, -1]
    return wronskian(a, b) / (np.hypot(*a) * np.hypot(*b))


def direct_level(l, n):
    """nu of the level with n-l-1 nodes; the guess only brackets the root."""
    guess = n - defect(l, -0.5 / n**2)
    nu = brentq(mismatch, guess - 0.2, guess + 0.2, args=(l,), xtol=1e-11)
    nodes = sum(int(np.sum(np.diff(np.sign(y[0])) != 0))
                for y in bound_pieces(l, nu))
    assert nodes == n - l - 1
    return nu


def outgoing(l, k, r):
    return mp.whitw(mp.mpc(0, 1 / mp.mpf(k)), l + mp.mpf(1) / 2,
                    mp.mpc(0, -2 * mp.mpf(k) * r))


def direct_phase(l, k):
    """delta/pi from regular solutions with and without the core."""
    h_near, h_far = (complex(outgoing(l, k, r)) for r in (R_CORE, R_FAR))
    overlap = []
    for with_core in (True, False):
        near = integrate_from_origin(l, k * k / 2, with_core)[:, -1]
        far = integrate(l, k * k / 2, 1.0, 0.0, R_CORE, R_FAR, near)[:, -1]
        overlap.append(h_near * far[0] - h_far * near[0])
    return (-np.angle(overlap[0] / overlap[1]) / np.pi) % 1.0


def gauss(function, upper, points):
    x, w = np.polynomial.legendre.leggauss(points)
    return float(sum(wi * function(0.5 * upper * (xi + 1))
                     for xi, wi in zip(x, w)) * 0.5 * upper)


def first_order_defect(l, E, Z):
    A = amplitude(l, E)
    return gauss(lambda r: A * coulomb_series(l, E, r)[0] ** 2
                 * (Z - 1) * (1 / r - 1 / R_CORE), R_CORE, 24)


# ---- Coulomb functions: Wronskian, threshold limit, decaying and outgoing waves
for l in range(3):
    for E in (-0.02, 0.0, 0.5):
        w = wronskian(coulomb_series(l, E, 1.7), second_solution(l, E, 1.7))
        assert abs(w - 2 / mp.pi) < 1e-14
    r = 2.5
    f0, g0 = coulomb_series(l, 0, r)[0], second_solution(l, 0, r)[0]
    assert abs(f0 - np.sqrt(2 * r) * jv(2 * l + 1, np.sqrt(8 * r))) < 1e-12
    assert abs(g0 - np.sqrt(2 * r) * yv(2 * l + 1, np.sqrt(8 * r))) < 1e-12
    nu = mp.mpf("3.3")
    E = -1 / (2 * nu**2)
    combo = (amplitude(l, E) * coulomb_series(l, E, r)[0] * mp.cospi(nu)
             + second_solution(l, E, r)[0] * mp.sinpi(nu))
    decaying = mp.whitw(nu, l + mp.mpf(1) / 2, 2 * r / nu)
    assert abs(-(-1)**l * nu**l * mp.gamma(nu - l) * combo / decaying - 1) < 1e-12
    k = 2.0
    damping = 1 - mp.exp(-2 * mp.pi / k)
    ratios = [outgoing(l, k, x)
              / (amplitude(l, k * k / 2) * coulomb_series(l, k * k / 2, x)[0]
                 + 1j * damping * second_solution(l, k * k / 2, x)[0])
              for x in (1.0, 2.5)]
    assert abs(ratios[0] / ratios[1] - 1) < 1e-12

# ---- Hydrogenic normalization: the integral of A f^2 equals n^3 (n=3, l=1)
E3 = -mp.mpf(1) / 18
norm = gauss(lambda r: amplitude(1, E3) * coulomb_series(1, E3, r)[0] ** 2, 90.0, 80)
assert abs(norm / 27 - 1) < 1e-7

# ---- Integral form of K, and the first-order defect for a weak core
for l in range(3):
    E = -0.02
    K, scale = matching(l, E)
    integral = gauss(lambda r: coulomb_series(l, E, r)[0] * scale
                     * core_solution(l, E, r, Z_CORE)[0]
                     * (Z_CORE - 1) * (1 / r - 1 / R_CORE), R_CORE, 24)
    assert abs(np.pi * integral / float(K) - 1) < 1e-9
    weak = 1.001
    assert abs(defect(l, E, weak) / first_order_defect(l, E, weak) - 1) < 5e-3

print(f"core charge Z = {Z_CORE:.0f}, core radius = {R_CORE:.1f} bohr")
print(f"norm check n=3 l=1: integral A f^2 dr = {norm:.6f} (n^3 = {3**3})")

# ---- Levels, Ritz coefficients, phase shifts and their common threshold limit
levels = (4, 6, 8, 10, 14, 20)
momenta = (0.05, 0.10, 0.15)
h = 2e-3
ritz, nu_direct = {}, {}
largest_damping_effect = 0.0
for l in range(3):
    m = {j: defect(l, j * h) for j in (-2, -1, 0, 1, 2)}
    slope = (8 * (m[1] - m[-1]) - (m[2] - m[-2])) / (12 * h)
    curve = (-m[2] + 16 * m[1] - 30 * m[0] + 16 * m[-1] - m[-2]) / (12 * h * h)
    a, b, c = m[0], -slope / 2, curve / 8
    ritz[l] = (a, b, c)
    print(f"{LETTER[l]}: Ritz a = {a:.8f}, b = {b:.6f}, c = {c:.6f}")
    x, mu = [], []
    for n in levels:
        nu = direct_level(l, n)
        nu_direct[l, n] = nu
        x.append(1 / nu**2)
        mu.append(n - nu)
        assert abs(mu[-1] - defect(l, -0.5 / nu**2)) < 1e-8
        assert abs(mu[-1] - a - b * x[-1] - c * x[-1]**2) < x[-1]**3 + 1e-8
        print(f"  {n}{LETTER[l]}: nu = {nu:.7f}, mu = {mu[-1]:.7f}, "
              f"E = {-0.5 / nu**2:.9f} hartree")
    # A term odd in 1/nu would spoil this slope between high levels.
    measured = (mu[-2] - mu[-1]) / (x[-2] - x[-1])
    assert abs(measured - b - c * (x[-2] + x[-1])) < 5e-5
    phases = [direct_phase(l, k) for k in momenta]
    for k, phase in zip(momenta, phases):
        assert abs(phase - defect(l, k * k / 2)) < 1e-8
        if l == 0:
            print(f"  s: k = {k:.2f} 1/bohr, delta/pi = {phase:.7f}")
    from_below = np.polyfit(x[-3:], mu[-3:], 2)[-1]
    from_above = np.polyfit([k * k for k in momenta], phases, 2)[-1]
    assert abs(from_below - from_above) < 1e-6
    print(f"  threshold: mu from levels = {from_below:.7f}, "
          f"delta/pi from continuum = {from_above:.7f}")
    print(f"  first-order mu at threshold = {first_order_defect(l, 0, Z_CORE):.7f}")
    k = 2.0
    damping = 1 - np.exp(-2 * np.pi / k)
    phase, mu_high = direct_phase(l, k), defect(l, k * k / 2)
    predicted = (np.arctan(damping * np.tan(np.pi * phase)) / np.pi) % 1.0
    assert abs(predicted - mu_high) < 1e-8
    largest_damping_effect = max(largest_damping_effect, abs(phase - mu_high))
    print(f"  k = {k:.1f} 1/bohr: delta/pi = {phase:.7f}, mu = {mu_high:.7f}")
assert largest_damping_effect > 1e-4
print(f"factor 1-exp(-2 pi/k) at k = {k:.1f} 1/bohr: {damping:.6f}")

# ---- Prediction of the 4s energy from the threshold coefficients
exact = -0.5 / nu_direct[0, 4] ** 2
a, b, c = ritz[0]
for name, bb, cc in (("a only", 0.0, 0.0), ("a, b", b, 0.0), ("a, b, c", b, c)):
    nu = 4 - a
    for _ in range(60):
        nu = 4 - a - bb / nu**2 - cc / nu**4
    print(f"4s from {name}: E = {-0.5 / nu**2:.9f} hartree, "
          f"error = {-0.5 / nu**2 - exact:.2e} hartree")
print(f"4s direct: E = {exact * HARTREE_EV:.6f} eV")
print("all tests passed")
```

Running it gives:

```
core charge Z = 3, core radius = 1.0 bohr
norm check n=3 l=1: integral A f^2 dr = 27.000000 (n^3 = 27)
s: Ritz a = 0.43725805, b = 0.022937, c = -0.000132
  4s: nu = 3.5609338, mu = 0.4390662, E = -0.039431402 hartree
  6s: nu = 5.5620006, mu = 0.4379994, E = -0.016162478 hartree
  8s: nu = 7.5623409, mu = 0.4376591, E = -0.008742940 hartree
  10s: nu = 9.5624911, mu = 0.4375089, E = -0.005467993 hartree
  14s: nu = 13.5626173, mu = 0.4373827, E = -0.002718210 hartree
  20s: nu = 19.5626820, mu = 0.4373180, E = -0.001306511 hartree
  s: k = 0.05 1/bohr, delta/pi = 0.4372007
  s: k = 0.10 1/bohr, delta/pi = 0.4370287
  s: k = 0.15 1/bohr, delta/pi = 0.4367419
  threshold: mu from levels = 0.4372580, delta/pi from continuum = 0.4372580
  first-order mu at threshold = 0.4974860
  k = 2.0 1/bohr: delta/pi = 0.3602353, mu = 0.3547487
p: Ritz a = 0.03443996, b = -0.031503, c = -0.003193
  4p: nu = 3.9675742, mu = 0.0324258, E = -0.031762882 hartree
  6p: nu = 5.9664475, mu = 0.0335525, E = -0.014045537 hartree
  8p: nu = 7.9660573, mu = 0.0339427, E = -0.007879219 hartree
  10p: nu = 9.9658776, mu = 0.0341224, E = -0.005034298 hartree
  14p: nu = 13.9657216, mu = 0.0342784, E = -0.002563559 hartree
  20p: nu = 19.9656391, mu = 0.0343609, E = -0.001254306 hartree
  threshold: mu from levels = 0.0344400, delta/pi from continuum = 0.0344400
  first-order mu at threshold = 0.0226507
  k = 2.0 1/bohr: delta/pi = 0.1149012, mu = 0.1103317
d: Ritz a = 0.00014008, b = -0.000690, c = 0.000509
  4d: nu = 3.9999011, mu = 0.0000989, E = -0.031251546 hartree
  6d: nu = 5.9998787, mu = 0.0001213, E = -0.013889450 hartree
  8d: nu = 7.9998706, mu = 0.0001294, E = -0.007812753 hartree
  10d: nu = 9.9998668, mu = 0.0001332, E = -0.005000133 hartree
  14d: nu = 13.9998634, mu = 0.0001366, E = -0.002551070 hartree
  20d: nu = 19.9998616, mu = 0.0001384, E = -0.001250017 hartree
  threshold: mu from levels = 0.0001401, delta/pi from continuum = 0.0001401
  first-order mu at threshold = 0.0001278
  k = 2.0 1/bohr: delta/pi = 0.0092531, mu = 0.0088535
factor 1-exp(-2 pi/k) at k = 2.0 1/bohr: 0.956786
4s from a only: E = -0.039391387 hartree, error = 4.00e-05 hartree
4s from a, b: E = -0.039431417 hartree, error = -1.49e-08 hartree
4s from a, b, c: E = -0.039431398 hartree, error = 3.32e-09 hartree
4s direct: E = -1.072983 eV
all tests passed
```
